# Spin-orbit second variation with local orbitals: error bounds and radial model: test program

```python
# Second variation (SV) versus second variation with local orbitals (SVLO), radial LAPW model.
# Hartree units, ZORA, l=1. V=-Z(1/r-1/R) for r<R, 0 for R<r<L, wall at L; K=c^2/(2c^2-V).
# H0: scalar form; W=-(kappa+1)K'/r; H=H0+W. Basis: NL augmented waves (u, udot at E0) and one
# p1/2 local orbital phi. psi_n, eps_n: H0 eigenpairs; (E,x): lowest pair of H in the full basis.
# Under test (j=1/2, W<=0): E <= SVLO(N) <= SV(N);
#  SV(N)-E   >= sum_{n>N} r_n^2/(eps_n-theta)/(1+|eta|^2), r_n=<psi_n|W|y>, y the SV vector;
#  SVLO(N)-E <= sum_{n>N} sig_n^2/(eps_n-E)/|x-delta|^2, sig_n=<psi_n|H0-E|x_L>, delta=Q_N x_L,
#  x_L = x without its LO part, sig_n=<psi_n|s>+rho_n, s=[(E0-E)a+b]u+(E0-E)b udot in the sphere.
import numpy as np, mpmath as mp
from math import exp, log, sqrt, pi
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.linalg import eigh
from scipy.special import spherical_jn
from scipy.constants import alpha, physical_constants

c = 1/alpha
eV = physical_constants['Hartree energy in eV'][0]
Z, NL, r0 = 80.0, 32, 1e-8
M = NL + 1
SCALAR, HALF, THREEHALF = (-1, 2), (1, 0), (-2, 0)   # (kappa, extra centrifugal factor)

def expo(ch):
    return sqrt(ch[0]**2 + ch[1] - (Z/c)**2)

def rhs(t, y, E, ch, R, g):   # P=r^g p, G=K(P'+kappa P/r)=r^g q, and energy derivatives
    r = exp(t); k, lam = ch
    a = ((2*c*c - Z/R)*r + Z)/c**2
    b = lam/a - Z + (Z/R - E)*r
    return [-(k+g)*y[0] + a*y[1], (k-g)*y[1] + b*y[0],
            -(k+g)*y[2] + a*y[3], (k-g)*y[3] + b*y[2] - r*y[0]]

def radial(E, ch, R, t):      # returns P, P', Pdot, Pdot' at r=exp(t)
    g = expo(ch)
    y = solve_ivp(rhs, (log(r0), log(R)), [1, c*c/Z*(g+ch[0]), 0, 0], method='DOP853',
                  t_eval=t, args=(E, ch, R, g), rtol=1e-11, atol=1e-15).y
    r = np.exp(t); y = y*r**g; iK = (2*c*c - Z/R + Z/r)/c**2
    return y[0], -ch[0]*y[0]/r + iK*y[1], y[2], -ch[0]*y[2]/r + iK*y[3]

def logder_out(E, R, L):
    q = sqrt(-2*E); x, X = q*R, q*L
    m = exp(-2*(X-x))*(1+1/X)/(1-1/X)
    return q*(-(1+1/x+1/x**2) - m*(1-1/x+1/x**2))/((1+1/x) - m*(1-1/x))

def level(ch, R, L):
    def f(E):
        P, D, _, _ = radial(E, ch, R, np.array([log(R)]))
        return D[0] - P[0]*logder_out(E, R, L)
    return brentq(f, Z/R-1000, Z/R-700, xtol=1e-9)

def panels(a, b, n):
    x, w = np.polynomial.legendre.leggauss(16)
    e = np.linspace(a, b, n+1); h = (e[1]-e[0])/2
    return (e[:-1, None] + h*(x+1)).ravel(), np.tile(h*w, n)

def ritz(T, H, S):            # lowest pair by canonical orthogonalization
    T = T/np.sqrt(np.diag(T.T@S@T))
    w, U = eigh(T.T@S@T); keep = w > 1e-10*w[-1]
    X = T@(U[:, keep]/np.sqrt(w[keep]))
    e, v = eigh(X.T@H@X)
    return e[0], X@v[:, 0], w[0]

def build(R):
    L = 10*R
    E0, Eh = level(SCALAR, R, L), level(HALF, R, L)
    t, wt = panels(log(r0), log(R), 40)
    ri = np.exp(t); wi = wt*ri; te = np.append(t, log(R))
    u, du, v, dv = radial(E0, SCALAR, R, te)
    n = sqrt(wi@u[:-1]**2); u, du, v, dv = u/n, du/n, v/n, dv/n
    o = wi@(u*v)[:-1]; v, dv = v-o*u, dv-o*du
    h, dh, _, _ = radial(Eh, HALF, R, te)
    n = sqrt(wi@h[:-1]**2); h, dh = h/n, dh/n
    k = np.array([brentq(lambda x: np.sin(x)-x*np.cos(x), j*pi+0.1, (j+0.5)*pi, xtol=1e-14)
                  for j in range(1, NL+1)])/L
    ro, wo = panels(R, L, 30)
    x = np.outer(k, np.append(ro, R))
    Po = sqrt(2/L)*x*spherical_jn(1, x)
    Do = sqrt(2/L)*k[:, None]*(spherical_jn(1, x) + x*spherical_jn(1, x, derivative=True))
    A = np.array([[u[-1], v[-1]], [du[-1], dv[-1]]])
    B = np.zeros((M, 3))
    B[:NL, :2] = np.linalg.solve(A, np.array([Po[:, -1], Do[:, -1]])).T
    B[NL, :2] = -np.linalg.solve(A, [h[-1], dh[-1]]); B[NL, 2] = 1
    f, df = np.array([u, v, h])[:, :-1], np.array([du, dv, dh])[:, :-1]
    B[NL] /= sqrt(wi@(B[NL]@f)**2)
    zero = np.zeros((1, ro.size))
    Fi, Fo = B@f, np.vstack([Po[:, :-1], zero])
    F, D = np.hstack([Fi, Fo]), np.hstack([B@df, np.vstack([Do[:, :-1], zero])])
    r, w = np.append(ri, ro), np.append(wi, wo)
    V = np.append(-Z/ri + Z/R, 0*ro); dV = np.append(Z/ri**2, 0*ro)
    K = c*c/(2*c*c - V)
    S = (F*w)@F.T
    G = D - F/r
    H0 = (G*w*K)@G.T + (F*w*(2*K/r**2 + V))@F.T
    Xi = (F*w*c*c*dV/(2*c*c-V)**2/r)@F.T
    for kap in (1, -2):       # factorized kappa form against H0+W
        G = D + kap*F/r
        Hk = (G*w*K)@G.T + (F*w*V)@F.T
        assert abs(Hk - H0 + (kap+1)*Xi).max() < 1e-7*abs(Hk).max()
    eps, C = eigh(H0, S)
    return dict(R=R, L=L, E0=E0, Eh=Eh, S=S, H0=H0, Xi=Xi, eps=eps, C=C, B=B, k=k, f=f,
                Fi=Fi, Fo=Fo, wi=wi, wo=wo, Nout=wo@(C[:, 0]@Fo)**2)

lo = np.eye(M)[:, NL:]
def sv(m, H, N):
    return ritz(m['C'][:, :N], H, m['S'])
def svlo(m, H, N):            # LO coefficient of each psi_n removed
    T = m['C'][:, :N].copy(); T[NL] = 0
    return ritz(np.hstack([T, lo]), H, m['S'])

m = build(0.15)
R, L, E0, Eh, S, H0, eps, C = (m[s] for s in ('R', 'L', 'E0', 'Eh', 'S', 'H0', 'eps', 'C'))
print(f"Z={Z:.0f}  R={R} bohr  L={L:.2f} bohr  c={c:.4f} au  NL={NL}  M={M}")
print(f"kmax={m['k'][-1]:.2f} 1/bohr  kmax*R={m['k'][-1]*R:.2f}  Z/(2c^2)={Z/2/c**2:.5f} bohr")
for name, ch in (('scalar p', SCALAR), ('p1/2', HALF), ('p3/2', THREEHALF)):
    y = solve_ivp(rhs, (log(1e-14), log(1e-7)), [1, 0, 0, 0], method='DOP853',
                  args=(E0, ch, R, 1.0), rtol=1e-10, atol=1e-30).y[:, -1]
    meas = -ch[0] + ((2*c*c-Z/R)*1e-7 + Z)/c**2*y[1]/y[0]
    assert abs(meas - expo(ch)) < 1e-3
    print(f"exponent {name}: formula {expo(ch):.4f}, measured {meas:.4f}")

mp.mp.dps = 40                # Frobenius series check of the p1/2 level
za = mp.mpf(Z)/c; g = mp.sqrt(1-za**2); Aa = 2*mp.mpf(c)**2 - Z/R; Bb = mp.mpf(Eh) - Z/R
p, q = mp.mpf(1), (g+1)/za; sp, sd = p, g*p
for j in range(1, 200):
    a1, a2 = Aa*q*R/c, -Bb*p*R/c
    p, q = ((g+j-1)*a1 + za*a2)/(j*(2*g+j)), ((g+j+1)*a2 - za*a1)/(j*(2*g+j))
    sp += p; sd += (g+j)*p
assert abs(float(sd/sp)/R/logder_out(Eh, R, L) - 1) < 1e-6

E3 = level(THREEHALF, R, L)
W = -2*m['Xi']; H = H0 + W; H3 = H0 + m['Xi']
ev, X = eigh(H, S); E, x = ev[0], X[:, 0]
Ef3 = eigh(H3, S)[0][0]
nolo, nolo3 = (eigh(h[:NL, :NL], S[:NL, :NL])[0][0] for h in (H, H3))
assert -1e-6 < eps[0]-E0 < 0.02 and -1e-6 < E-Eh < 0.02
assert nolo-Eh > 50*(E-Eh) and -1e-6 < Ef3-E3 < 0.5*(nolo3-E3)
print(f"exact levels: scalar {E0:.4f}, p1/2 {Eh:.4f}, p3/2 {E3:.4f} Ha")
print(f"full basis:   scalar {eps[0]:.4f}, p1/2 {E:.4f}, p3/2 {Ef3:.4f} Ha")
print(f"full minus exact: p1/2 {E-Eh:.2e}, p3/2 {Ef3-E3:.2e} Ha")
print(f"without LO, error: p1/2 {nolo-Eh:.4f}, p3/2 {nolo3-E3:.4f} Ha")
print(f"shift E0-E={E0-E:.4f} Ha, first order {-C[:,0]@W@C[:,0]:.4f} Ha, Nout={m['Nout']:.5f}")
print(f"smallest eigenvalue of S {eigh(S)[0][0]:.2e}; eps_2={eps[1]:.2f}, eps_M={eps[-1]:.1f} Ha")

wn = C.T@S[:, NL]; WC = C.T@W@C
xL = x.copy(); xL[NL] = 0
sig = C.T@(H0 - E*S)@xL
a, b = xL@m['B'][:, :2]; al, be = (E0-E)*a + b, (E0-E)*b
s = al*m['f'][0] + be*m['f'][1]
sn = C.T@(m['Fi']@(m['wi']*s))
rho = C.T@(m['Fo']@(m['wo']*((xL[:NL]*(m['k']**2/2 - E))@m['Fo'][:NL])))
assert abs(sig - sn - rho).max() < 1e-5*abs(sig).max()
ts, tr = (np.sum(z[1:]**2/(eps[1:]-E)) for z in (sn, rho))
assert tr < 0.2*ts
qs = m['wi']@s**2 - sn[0]**2
assert abs(qs/(al**2*m['Nout']) - 1) < 0.2
print(f"|a|={abs(a):.4f}, b/a={b/a:.4f} Ha, |x_phi|={abs(x[NL]):.4f}, |al|={abs(al):.3f} Ha")
print(f"|s|^2-s1^2={qs:.3f} Ha^2, al^2*Nout={al**2*m['Nout']:.3f} Ha^2")
print(f"sum_n>1 s^2/(eps-E)={ts:.5f} Ha, same for rho {tr:.2e} Ha")

esv, elo, low, up = {}, {}, {}, {}
for N in range(1, M+1):
    th, y, _ = sv(m, H, N); esv[N] = th - E
    rn = (C.T@W@y)[N:]; den = eps[N:] - th
    low[N] = np.sum(rn**2/den)/(1 + np.sum(rn**2/den**2))
    assert esv[N] >= low[N] - 1e-6
    if N == 1:
        share = rn**2/den
    Sb = np.eye(N+1); Sb[:N, N] = Sb[N, :N] = wn[:N]      # block formula, unstripped
    Hb = np.zeros((N+1, N+1)); Hb[:N, :N] = np.diag(eps[:N]) + WC[:N, :N]
    Hb[:N, N] = Hb[N, :N] = eps[:N]*wn[:N] + (C.T@W[:, NL])[:N]; Hb[N, N] = H[NL, NL]
    tb, _, smin = ritz(np.eye(N+1), Hb, Sb)
    if N == M:
        assert abs(smin) < 1e-9 and abs(tb-E) < 1e-5 and abs(esv[N]) < 1e-6
        break
    T = np.hstack([C[:, :N], lo])
    assert abs(np.linalg.det(T.T@S@T) - np.sum(wn[N:]**2)) < 1e-8
    elo[N] = svlo(m, H, N)[0] - E
    assert abs(tb - E - elo[N]) < 1e-5
    yy = x - C[:, N:]@(C.T@S@xL)[N:]
    up[N] = np.sum(sig[N:]**2/(eps[N:]-E))/(yy@S@yy)
    assert -1e-6 < elo[N] <= min(esv[N], up[N]) + 1e-6
    if N > 1:
        assert esv[N] < esv[N-1] + 1e-6 and elo[N] < elo[N-1] + 1e-6
assert abs(elo[NL]) < 1e-5
print(" N  eps_N  SV err  SV lower  SVLO err  SVLO upper (all Ha)  sum_n>N w^2")
for N in (1, 2, 4, 8, 12, 16, 20, 24, 28, 30, 31, 32):
    print(f"{N:2d} {eps[N-1]:8.1f} {esv[N]:8.4f} {low[N]:8.4f} {elo[N]:10.2e} {up[N]:10.2e}"
          f" {np.sum(wn[N:]**2):10.2e}")
ns = int(np.argmax(share)) + 2; hi = share[M//2-1:].sum()/share.sum()
assert hi > 0.5 and esv[M//2] > 0.3*esv[1] and low[M//2] > 10*up[1]
print(f"largest SV term: n={ns}, eps={eps[ns-1]:.1f} Ha, share {share.max()/share.sum():.3f}")
print(f"share of states n>{M//2}: {hi:.3f}")
need = [min(N for N in d if d[N] < 0.1) for d in (esv, elo)]
assert 3*need[1] <= need[0]
print(f"N for error below 0.1 Ha: SV {need[0]}, SVLO {need[1]}")
print(f"N for error below 0.01 Ha: SV {min(N for N in esv if esv[N] < 0.01)},"
      f" SVLO {min(N for N in elo if elo[N] < 0.01)}")
for N in (1, 8, 16, 24):
    a3, b3 = sv(m, H3, N)[0], svlo(m, H3, N)[0]
    assert Ef3 - 1e-6 < b3 < a3 + 1e-6
    print(f"N={N:2d} p3/2 err SV {a3-Ef3:.4f}, SVLO {b3-Ef3:.2e} Ha;"
          f" splitting SV {a3-E-esv[N]:.3f}, SVLO {b3-E-elo[N]:.3f} Ha")
print(f"splitting full {Ef3-E:.3f} Ha = {(Ef3-E)*eV:.1f} eV; exact {E3-Eh:.3f} Ha = {(E3-Eh)*eV:.1f} eV")
prev = (np.inf, np.inf)
for mm in (build(0.12), m, build(0.18)):
    Hm = mm['H0'] - 2*mm['Xi']; Em = eigh(Hm, mm['S'])[0][0]
    e1, e2 = sv(mm, Hm, 1)[0] - Em, svlo(mm, Hm, 1)[0] - Em
    assert mm['Nout'] < prev[0] and e2 < prev[1] and e1 > 1 and e2 < 0.1*e1
    prev = (mm['Nout'], e2)
    print(f"R={mm['R']:.2f} bohr: E={Em:.2f} Ha, Nout={mm['Nout']:.5f},"
          f" N=1 err SV {e1:.3f}, SVLO {e2:.4f} Ha")
print("done: every assertion held")
```

Running it gives:

```
Z=80  R=0.15 bohr  L=1.50 bohr  c=137.0360 au  NL=32  M=33
kmax=68.06 1/bohr  kmax*R=10.21  Z/(2c^2)=0.00213 bohr
exponent scalar p: formula 1.6307, measured 1.6307
exponent p1/2: formula 0.8119, measured 0.8119
exponent p3/2: formula 1.9129, measured 1.9129
exact levels: scalar -314.8287, p1/2 -380.8229, p3/2 -291.1559 Ha
full basis:   scalar -314.8281, p1/2 -380.8223, p3/2 -290.9168 Ha
full minus exact: p1/2 5.45e-04, p3/2 2.39e-01 Ha
without LO, error: p1/2 14.0938, p3/2 2.0474 Ha
shift E0-E=65.9936 Ha, first order 51.6110 Ha, Nout=0.00569
smallest eigenvalue of S 2.48e-04; eps_2=4.50, eps_M=2958.1 Ha
|a|=0.7937, b/a=0.3199 Ha, |x_phi|=0.2235, |al|=52.636 Ha
|s|^2-s1^2=15.787 Ha^2, al^2*Nout=15.760 Ha^2
sum_n>1 s^2/(eps-E)=0.02069 Ha, same for rho 7.96e-07 Ha
 N  eps_N  SV err  SV lower  SVLO err  SVLO upper (all Ha)  sum_n>N w^2
 1   -314.8  14.3833   8.7355   2.05e-02   2.07e-02   2.08e-01
 2      4.5  14.3829   8.7353   2.05e-02   2.07e-02   2.08e-01
 4     26.7  14.3716   8.7292   1.93e-02   1.95e-02   2.07e-01
 8    127.2  14.2326   8.6573   1.00e-02   1.01e-02   2.00e-01
12    307.3  13.9768   8.5362   2.62e-03   2.67e-03   1.87e-01
16    570.9  13.6981   8.4196   4.60e-04   6.47e-04   1.75e-01
20    919.4  13.3871   8.3060   9.15e-05   3.68e-04   1.63e-01
24   1352.1  12.9421   8.1604   6.19e-05   3.59e-04   1.50e-01
28   1863.7  11.9000   7.8245   5.75e-05   2.99e-04   1.27e-01
30   2140.1  10.3243   7.2363   4.60e-05   2.04e-04   9.94e-02
31   2277.9   8.7742   6.5327   3.59e-05   1.32e-04   7.72e-02
32   2445.2   5.0249   4.2792  -7.39e-13   7.27e-06   3.54e-02
largest SV term: n=32, eps=2445.2 Ha, share 0.241
share of states n>16: 0.923
N for error below 0.1 Ha: SV 33, SVLO 1
N for error below 0.01 Ha: SV 33, SVLO 9
N= 1 p3/2 err SV 1.8942, SVLO 2.19e-02 Ha; splitting SV 77.417, SVLO 89.907 Ha
N= 8 p3/2 err SV 1.8490, SVLO 1.39e-02 Ha; splitting SV 77.522, SVLO 89.909 Ha
N=16 p3/2 err SV 1.7035, SVLO 2.66e-03 Ha; splitting SV 77.911, SVLO 89.908 Ha
N=24 p3/2 err SV 1.5224, SVLO 4.92e-04 Ha; splitting SV 78.486, SVLO 89.906 Ha
splitting full 89.906 Ha = 2446.5 eV; exact 89.667 Ha = 2440.0 eV
R=0.12 bohr: E=-245.60 Ha, Nout=0.03856, N=1 err SV 14.398, SVLO 0.2114 Ha
R=0.15 bohr: E=-380.82 Ha, Nout=0.00569, N=1 err SV 14.383, SVLO 0.0205 Ha
R=0.18 bohr: E=-471.78 Ha, Nout=0.00083, N=1 err SV 14.405, SVLO 0.0022 Ha
done: every assertion held
```
